Dear colleague,

The correction that turns a Kohn–Sham momentum density into that of the interacting electrons is a derivative of the exchange–correlation energy, taken at fixed electron density. I derive this for a general one-body operator, specialise it to momentum, and evaluate it in the local approximation, which gives the Lam–Platzman correction. From it follow rules for your Compton profiles, and numbers for a model wiring metal.

## Conventions and premises

I use Hartree atomic units: lengths in bohr ($a_0$), energies in hartree ($E_h$) and momenta in $\hbar/a_0$. There are $N$ nonrelativistic electrons at zero temperature in a fixed external potential $v$, with Hamiltonian

$$H=T+W+V,\qquad T=\sum_i\frac{p_i^2}{2},\quad W=\sum_{i<j}\frac{1}{|\mathbf r_i-\mathbf r_j|},\quad V=\sum_i v(\mathbf r_i).$$

The density in position space is $\rho(\mathbf r)$ and that in momentum space is $n(\mathbf p)$. Both are summed over spin and integrate to $N$. For a real function $f$ of momentum,

$$\Big\langle\sum_i f(\mathbf p_i)\Big\rangle=\int f(\mathbf p)\,n(\mathbf p)\,d^3p. \tag{1}$$

I take your Compton profile to be that of the impulse approximation, the projection of $n$ on the direction $\hat{\mathbf k}$ of the scattering vector:

$$J_{\hat{\mathbf k}}(q)=\int n(\mathbf p)\,\delta(\mathbf p\cdot\hat{\mathbf k}-q)\,d^3p. \tag{2}$$

For a crystal, extensive quantities are taken per cell in the limit of a large sample, and I assume that this limit exists. The derivation rests on four premises.

1. $H$ has a ground state $\Psi_0$ with density $\rho_0$. The same $\rho_0$ is the density of a ground state $\Phi_0$ of noninteracting electrons in some local potential $v_s$. This $\Phi_0$ is the Kohn–Sham state, and the subscript KS marks its expectation values.
2. The minimum energies introduced below are finite for small values of a parameter $a$ and differentiable at $a=0$.
3. At each density used, the uniform electron gas is homogeneous, isotropic and spin-unpolarised. Its occupation numbers are continuous in momentum and density away from the Fermi momentum.
4. The exchange–correlation energy is replaced by its local approximation, both at $a=0$ and for small $a$, in the form given in (11).

The general identity needs the first two premises. The Lam–Platzman formula needs all four.

## A lemma on minima

Let $X$ and $O$ be Hermitian operators, and let $\mathcal S$ be a set of normalised states that does not depend on $a$. Define

$$M(a)=\min_{\Psi\in\mathcal S}\langle\Psi|X+aO|\Psi\rangle,$$

and let $\Psi_*$ attain the minimum at $a=0$. Since $\Psi_*$ remains an admissible trial state at every $a$,

$$M(a)\le M(0)+a\,\langle\Psi_*|O|\Psi_*\rangle.$$

Subtract $M(0)$ and divide by $a$. For $a>0$ the difference quotient is at most $\langle\Psi_*|O|\Psi_*\rangle$. For $a<0$ the inequality reverses, and the quotient is at least that value. If $M$ is differentiable at zero, the two one-sided limits agree, so

$$M'(0)=\langle\Psi_*|O|\Psi_*\rangle. \tag{3}$$

This is the Hellmann–Feynman theorem for a constrained minimum. The proof does not require $\Psi_*$ to be an eigenstate, so I may choose for $\mathcal S$ the states that have a prescribed density.

## The correction to an expectation value

Let $O$ be a Hermitian one-body operator, and add $aO$ to $H$. Write $\Psi\to\rho$ for the normalised antisymmetric states with density $\rho$. The constrained searches with and without the interaction are

$$F_a[\rho]=\min_{\Psi\to\rho}\langle\Psi|T+aO+W|\Psi\rangle,\qquad K_a[\rho]=\min_{\Psi\to\rho}\langle\Psi|T+aO|\Psi\rangle. \tag{4}$$

The term $aO$ belongs to both, so that the noninteracting reference system has the same one-body operator $T+aO$ as the interacting system. The exchange–correlation energy of the modified problem is defined by

$$E_{xc,a}[\rho]=F_a[\rho]-K_a[\rho]-E_H[\rho], \tag{5}$$

where $E_H=\frac12\iint\rho(\mathbf r)\rho(\mathbf r')/|\mathbf r-\mathbf r'|\,d^3r\,d^3r'$ is the Hartree energy. At $a=0$, $K_a$ is the Kohn–Sham kinetic energy and (5) is the ordinary exchange–correlation energy.

Now set $\rho=\rho_0$ and identify the minimising states at $a=0$. Every state with density $\rho_0$ has the same potential energy $\langle V\rangle=\int v\rho_0\,d^3r$. The state $\Psi_0$ minimises $\langle T+W+V\rangle$ among all states, hence also among those with density $\rho_0$, and there it minimises $\langle T+W\rangle$. The same argument, with $W$ omitted and $v_s$ in place of $v$, shows that $\Phi_0$ minimises $\langle T\rangle$ among the states with density $\rho_0$.

The set of these states does not depend on $a$, so the lemma applies to both searches:

$$\left.\frac{\partial F_a[\rho_0]}{\partial a}\right|_{a=0}=\langle\Psi_0|O|\Psi_0\rangle,\qquad \left.\frac{\partial K_a[\rho_0]}{\partial a}\right|_{a=0}=\langle\Phi_0|O|\Phi_0\rangle.$$

The Hartree energy does not change at fixed density. Differentiating (5) therefore gives

$$\boxed{\;\langle O\rangle-\langle O\rangle_{\rm KS}=\left.\frac{\partial E_{xc,a}[\rho_0]}{\partial a}\right|_{a=0}\;} \tag{6}$$

The density is held at $\rho_0$ throughout, so you do not need to know how the ground-state density responds to $aO$.

Two special cases follow at once. If $O=\sum_i b(\mathbf r_i)$ is a local potential, $F_a$ and $K_a$ both shift by $a\int b\rho_0\,d^3r$. The correction vanishes, as it must for two states of equal density. If $O=T$, the correction is the correlation kinetic energy

$$T_c=\langle T\rangle-\langle T\rangle_{\rm KS}.$$

It is non-negative, because $\Phi_0$ minimises $\langle T\rangle$ in a set that contains $\Psi_0$.

## The momentum density

Choose $O=\sum_i f(\mathbf p_i)$ with an arbitrary bounded real function $f$. Adding $aO$ then changes the dispersion of each electron from $p^2/2$ to $\epsilon(\mathbf p)=p^2/2+af(\mathbf p)$. With $\Delta n=n-n_{\rm KS}$, equations (1) and (6) give

$$\int f(\mathbf p)\,\Delta n(\mathbf p)\,d^3p=\left.\frac{\partial E_{xc,a}[\rho_0]}{\partial a}\right|_{a=0}. \tag{7}$$

Since $f$ is arbitrary, this says that $\Delta n(\mathbf p)$ is the functional derivative $\delta E_{xc}/\delta\epsilon(\mathbf p)$ at fixed density.

Both states contain $N$ electrons, and their kinetic energies differ by $T_c$. Before any approximation to $E_{xc}$, the correction thus obeys

$$\int\Delta n\,d^3p=0,\qquad \int\frac{p^2}{2}\,\Delta n\,d^3p=T_c. \tag{8}$$

## The local approximation

Consider the uniform gas of density $\rho$ with a neutralising background, in the thermodynamic limit. Its Fermi momentum and density parameter are

$$p_F=(3\pi^2\rho)^{1/3},\qquad r_s=\left(\frac{3}{4\pi\rho}\right)^{1/3}.$$

Counting both spins, the number of plane-wave states per electron in $d^3p$ is $2\,d^3p/[(2\pi)^3\rho]=3\,d^3p/(4\pi p_F^3)$. Let $\nu(x;r_s)$ be the occupation of one such state in the interacting gas, with $x=p/p_F$. By premise 3 it does not depend on direction, and by the Pauli principle $0\le\nu\le1$. In the free gas the occupation is the unit step $\theta(1-x)$. The momentum distributions **per electron** are then

$$n_{\rm int}(p;\rho)=\frac{3\,\nu(x;r_s)}{4\pi p_F^3},\qquad n_{\rm free}(p;\rho)=\frac{3\,\theta(1-x)}{4\pi p_F^3}, \tag{9}$$

and each integrates to one.

Give this gas the dispersion $p^2/2+af(\mathbf p)$. The background cancels the Hartree energy, so the exchange–correlation energy per electron, $e_{xc,a}(\rho)$, is the ground-state energy per electron with the interaction minus that without it. Each of these energies is a minimum over states of fixed density. By the lemma and (1), their derivatives at $a=0$ are the averages of $f$ over $n_{\rm int}$ and over $n_{\rm free}$. Hence

$$\left.\frac{\partial e_{xc,a}(\rho)}{\partial a}\right|_{a=0}=\int f(\mathbf p)\,[n_{\rm int}(p;\rho)-n_{\rm free}(p;\rho)]\,d^3p. \tag{10}$$

The lemma uses the minimising states at $a=0$, so (10) contains the undistorted distributions even when $f$ is anisotropic.

Premise 4 assigns to each volume element the exchange–correlation energy of a uniform gas with the local density and the same modified dispersion:

$$E^{\rm LDA}_{xc,a}[\rho]=\int\rho(\mathbf r)\,e_{xc,a}(\rho(\mathbf r))\,d^3r. \tag{11}$$

From here on I write $\rho$ for $\rho_0$, and I include in premise 4 that (11) may be differentiated under the integral. At fixed density the factor $\rho(\mathbf r)$ is constant, so (7), (10) and (11) give

$$\int f\,\Delta n^{\rm LDA}\,d^3p=\int d^3r\,\rho(\mathbf r)\int d^3p\,f(\mathbf p)\,[n_{\rm int}(p;\rho(\mathbf r))-n_{\rm free}(p;\rho(\mathbf r))].$$

The double integral of the absolute value is at most $2N\sup|f|$, so Fubini's theorem lets me exchange the integrations. Two integrable functions that have the same integral against every bounded $f$ agree almost everywhere. The result is the Lam–Platzman correction:

$$\boxed{\;\Delta n^{\rm LDA}(p)=\int\rho(\mathbf r)\,[n_{\rm int}(p;\rho(\mathbf r))-n_{\rm free}(p;\rho(\mathbf r))]\,d^3r\;} \tag{12}$$

Define the change in occupation $D(x;r_s)=\nu(x;r_s)-\theta(1-x)$. Inserting (9) and $\rho/p_F^3=1/(3\pi^2)$ turns (12) into

$$\Delta n^{\rm LDA}(p)=\frac{1}{4\pi^3}\int D\!\left(\frac{p}{p_F(\mathbf r)};r_s(\mathbf r)\right)d^3r. \tag{13}$$

## Properties of the correction

**It is isotropic.** The right side of (12) depends on $\mathbf p$ through its magnitude, whatever the symmetry of $\rho(\mathbf r)$. The corrected momentum density therefore has the anisotropy of $n_{\rm KS}$.

**It integrates to zero.** The two distributions in (9) have the same normalisation, which means

$$\int_0^\infty x^2D(x;r_s)\,dx=0. \tag{14}$$

The bracket in (12) thus has zero momentum integral at each point $\mathbf r$, and the first rule in (8) is kept.

**It carries the correlation kinetic energy.** The kinetic energy per electron of the interacting gas exceeds that of the free gas by

$$t_c(r_s)=\int\frac{p^2}{2}\,[n_{\rm int}-n_{\rm free}]\,d^3p=\frac32\,p_F^2\int_0^\infty x^4D(x;r_s)\,dx. \tag{15}$$

To connect $t_c$ with the energy of the gas, take $f=p^2/2$. This function is unbounded, but for $|a|<1$ it multiplies $T$ by the positive number $1+a$, and the lemma still applies. Measure lengths in units of $r_s$. The Hamiltonian becomes $(1+a)\tilde T/r_s^2+\tilde W/r_s$, where $\tilde T$ and $\tilde W$ do not depend on $r_s$ and $\tilde W$ includes the background. With $r_s'=r_s/(1+a)$,

$$\frac{(1+a)\tilde T}{r_s^2}+\frac{\tilde W}{r_s}=\frac{1}{1+a}\left[\frac{\tilde T}{r_s'^2}+\frac{\tilde W}{r_s'}\right].$$

The bracket is the unmodified Hamiltonian at $r_s'$. The same identity holds without $\tilde W$, so subtracting the two ground-state energies gives

$$e_{xc,a}(r_s)=\frac{1}{1+a}\,e_{xc}\!\left(\frac{r_s}{1+a}\right). \tag{16}$$

The derivative at $a=0$ is $-e_{xc}-r_s\,de_{xc}/dr_s$, and by (10) it equals $t_c$. Split $e_{xc}=e_x+e_c$, where the exchange energy $e_x$ is the expectation value per electron of $\tilde W/r_s$ in the free Fermi sphere. Then $r_se_x$ is a constant and drops out of the derivative. Multiplying (12) by $p^2/2$ and integrating, I obtain

$$\int\frac{p^2}{2}\,\Delta n^{\rm LDA}\,d^3p=\int\rho\,t_c\,d^3r\equiv T_c^{\rm LDA},\qquad t_c=-\frac{d(r_se_c)}{dr_s}. \tag{17}$$

This is the second rule in (8), with $T_c$ in the local approximation.

**Its continuity depends on the density.** For a uniform gas, $n_{\rm KS}=Nn_{\rm free}$, and adding (12) gives $Nn_{\rm int}$. Suppose instead that each value of $p_F(\mathbf r)$ is taken on a set of zero volume in the cell. At a given $p>0$, the integrand of (13) is then continuous in $p$ for almost every $\mathbf r$, and $|D|\le1$. By dominated convergence $\Delta n^{\rm LDA}$ is continuous there. In such a crystal, a jump of $n_{\rm KS}$ at the Fermi surface keeps its position and its height after the correction.

## What it does to your profile

Insert the isotropic correction in (2), and let $s$ be the component of momentum perpendicular to $\hat{\mathbf k}$. On the plane of integration $p^2=q^2+s^2$, so the area element is $2\pi s\,ds=2\pi p\,dp$, with $p\ge|q|$. Therefore

$$\Delta J(q)=2\pi\int_{|q|}^\infty p\,\Delta n^{\rm LDA}(p)\,dp. \tag{18}$$

Substituting (12) and (9), and changing the variable to $x$, gives

$$\Delta J(q)=\int\rho\,\frac{3}{2p_F}\,G\!\left(\frac{|q|}{p_F};r_s\right)d^3r,\qquad G(y;r_s)=\int_y^\infty xD(x;r_s)\,dx. \tag{19}$$

Since $\Delta J$ does not depend on $\hat{\mathbf k}$, it cancels when you subtract the profiles of two crystal directions.

Integrating (2) over $q$ removes the delta function. Integrating it with the weight $q^2$ gives the integral of $(\mathbf p\cdot\hat{\mathbf k})^2$, whose angular average is $p^2/3$. With (14) and (17),

$$\int_{-\infty}^\infty\Delta J\,dq=0,\qquad \frac32\int_{-\infty}^\infty q^2\,\Delta J\,dq=T_c^{\rm LDA}. \tag{20}$$

The Pauli bounds fix two signs. They require $D\le0$ for $x<1$ and $D\ge0$ for $x>1$. Subtracting the vanishing integral (14) from $G(0;r_s)$ gives

$$G(0;r_s)=\int_0^\infty x(1-x)\,D(x;r_s)\,dx\le0,$$

because $1-x$ and $D$ have opposite signs on both sides of $x=1$. Hence $\Delta J(0)\le0$. For $y\ge1$ the integrand of $G$ in (19) is non-negative, so $\Delta J(q)\ge0$ once $|q|$ exceeds the largest local Fermi momentum. These signs hold for every occupation function allowed by the premises.

## Numerical illustration: the Compton profile of a model metal

I take a model of a wiring metal that consists of valence electrons. Its density, correlation energy and occupation function are all assumed, so the numbers below belong to the model.

**The density.** The cell is a sphere of assumed radius $R$ = 3 bohr, holding an assumed number $Z$ = 3 of electrons. With $u=r/R$ and the mean density $\bar\rho=3Z/(4\pi R^3)$, I assume

$$\rho(u)=\bar\rho\left[1+\eta\left(2u^2-u^4-\frac{27}{35}\right)\right], \tag{21}$$

with an assumed modulation $\eta$ = 1. The volume average of $2u^2-u^4$ is $3(2/5-1/7)=27/35$, so the cell holds $Z$ electrons. The slope is proportional to $4u(1-u^2)$, so the density rises from the centre to the boundary. The local Fermi momentum runs from 0.564 to 0.988 atomic units. At the mean density, $r_s$ = 2.08 and the Fermi momentum is $\bar p_F$ = 0.923.

**The correlation energy.** I assume $e_c=-A\ln(1+B/r_s)$, with the assumed values $A$ = 0.025 hartree and $B$ = 10. Equation (17) gives

$$t_c=A\left[\ln\left(1+\frac{B}{r_s}\right)-\frac{B}{r_s+B}\right]. \tag{22}$$

**The occupation.** I assume a constant depletion $D=-w$ for $x<1$ and a tail $D=w'/x^8$ for $x>1$. The two sum rules fix both amplitudes. Equation (14) requires $-w/3+w'/5=0$, so $w'=5w/3$. Equation (15) then gives

$$t_c=\frac32\,p_F^2\left(-\frac w5+\frac{5w}{9}\right)=\frac{8}{15}\,w\,p_F^2,\qquad w=\frac{15\,t_c}{8p_F^2}. \tag{23}$$

The Pauli bounds require $0\le w\le3/5$. To check them, put $z=B/(r_s+B)$. Then $t_c=A(z^2/2+z^3/3+\dots)$ is positive and $r_s\,dt_c/dr_s=-Az^2$. Since $w$ is proportional to $r_s^2t_c$, its slope has the sign of $2t_c-Az^2$, which is positive. Thus $w$ is largest at the centre of the cell, where it is 0.0920, below the bound.

**The profile.** The integral in (19) gives $G=w\,g(y)$, with

$$g(y)=\frac{y^2}{2}-\frac29\quad(y\le1),\qquad g(y)=\frac{5}{18\,y^6}\quad(y\ge1). \tag{24}$$

By (23), $3\rho w/(2p_F)=15t_c/(16\pi^2)$. With $d^3r=4\pi R^3u^2\,du$, equation (19) becomes a single integral:

$$\Delta J(q)=\frac{15R^3}{4\pi}\int_0^1u^2\,t_c(u)\,g\!\left(\frac{|q|}{p_F(u)}\right)du. \tag{25}$$

From (24), $\int_0^\infty g\,dy=1/6-2/9+1/18=0$ and $\int_0^\infty y^2g\,dy=16/135$. The area of (25) therefore vanishes, and its second moment gives

$$\frac32\int_{-\infty}^\infty q^2\,\Delta J\,dq=\frac{4R^3}{3\pi}\int_0^1u^2\,t_c\,p_F^3\,du=4\pi R^3\int_0^1u^2\rho\,t_c\,du,$$

as (20) demands. Its value is $T_c^{\rm LDA}$ = 0.0705 hartree per cell, or 0.639 eV per electron.

The table gives (25) in electrons per cell per atomic unit of momentum, for the density (21) and for a uniform cell with the same mean density.

| $q/\bar p_F$ | $\Delta J$, density (21) | $\Delta J$, uniform cell |
|---|---|---|
| 0 | -0.0551 | -0.0556 |
| 1/2 | -0.0231 | -0.0243 |
| 3/4 | 0.0160 | 0.0148 |
| 1 | 0.0519 | 0.0695 |
| 5/4 | 0.0197 | 0.0182 |
| 3/2 | 0.0066 | 0.0061 |
| 2 | 0.0012 | 0.0011 |

Both columns change sign between $\bar p_F/2$ and $3\bar p_F/4$. In the uniform cell the correction peaks at $\bar p_F$, where $g$ has a cusp. The density (21) spreads that cusp over the range of local Fermi momenta, and the value at $\bar p_F$ falls to 75 percent of the uniform one.

For a scale, apply the projection (18) to $Zn_{\rm free}$ at the mean density. This gives a free-electron peak height of $3Z/(4\bar p_F)$ = 2.44 in the units of the table. In this model you would lower the Kohn–Sham profile at $q=0$ by 2.3 percent of that height and raise it at $q=\bar p_F$ by 2.1 percent of it, for every direction of the scattering vector.